# Flat-band capacitance of a silicon MOS capacitor with a thin oxide: test program

```python
"""Flat-band capacitance of a p-type silicon MOS capacitor.

Result under test: C_FB/C_ox = 1/(1+a), a = eps_ox*L/(eps_s*t_ox),
with Debye length L = sqrt(eps_s*kT/(q^2*N)).
N: acceptor density; t_ox: oxide thickness; eps_s, eps_ox: permittivities.
psi: potential relative to the silicon bulk, positive in depletion.
V: gate voltage minus the gate-silicon work-function difference in volts.
The independent road is a nonlinear finite-difference Poisson solution;
its gate charge is differentiated numerically with respect to V.
SI units are used internally. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
eps_s = 11.7 * const.epsilon_0
eps_ox = 3.9 * const.epsilon_0
T = 300.0
N = 1e23
t_ox = 5e-9
vt = kB * T / q


def debye(density, temperature=T):
    return np.sqrt(eps_s * kB * temperature / (q**2 * density))


def flat_ratio(screening_density, thickness=t_ox, temperature=T):
    a = eps_ox * debye(screening_density, temperature) / (eps_s * thickness)
    return 1 / (1 + a)


def boltzmann_law(holes, electrons=0.0, thermal_voltage=vt):
    """Net charge number density and its derivative with psi."""
    def law(psi, x):
        p = holes * np.exp(-psi / thermal_voltage)
        n = electrons * np.exp(psi / thermal_voltage)
        return p - n - (holes - electrons), -(p + n) / thermal_voltage
    return law


def solve_poisson(V, law, thickness=t_ox, depth=250e-9, sheet=0.0, c_trap=0.0):
    """Return gate charge and surface potential; bulk potential is zero."""
    count = 5000
    h = depth / count
    x = h * np.arange(count)
    cell = np.full(count, h)
    cell[0] = h / 2
    c_ox = eps_ox / thickness
    link = eps_s / h
    psi = np.zeros(count)
    for _ in range(80):
        rho, slope = law(psi, x)
        right = np.append(psi[1:], 0.0)
        residual = link * (right - psi) + q * rho * cell
        residual[1:] += link * (psi[:-1] - psi[1:])
        residual[0] += c_ox * (V - psi[0]) + sheet - c_trap * psi[0]
        bands = np.zeros((3, count))
        bands[0, 1:] = link
        bands[2, :-1] = link
        bands[1] = -2 * link + q * slope * cell
        bands[1, 0] += link - c_ox - c_trap
        step = solve_banded((1, 1), bands, -residual)
        psi += step
        if np.max(np.abs(step)) < 1e-10:
            return c_ox * (V - psi[0]), psi[0]
    raise RuntimeError("Poisson iteration did not converge")


def numerical_ratio(V, law, thickness=t_ox, **options):
    dV = 2e-4
    high = solve_poisson(V + dV, law, thickness, **options)[0]
    low = solve_poisson(V - dV, law, thickness, **options)[0]
    return (high - low) / (2 * dV) / (eps_ox / thickness)


# Main result, also away from the chosen operating point
L = debye(N)
C_ox, C_s = eps_ox / t_ox, eps_s / L
R = flat_ratio(N)
ideal = boltzmann_law(N)
R_num = numerical_ratio(0.0, ideal)
assert abs(R_num - R) < 1e-4
assert round(R_num, 2) == 0.54
other = numerical_ratio(0.0, boltzmann_law(1e21), 20e-9, depth=2.5e-6)
assert abs(other - flat_ratio(1e21, 20e-9)) < 1e-4
hot_law = boltzmann_law(N, thermal_voltage=kB * 400 / q)
assert abs(numerical_ratio(0.0, hot_law) - flat_ratio(N, temperature=400)) < 1e-4

# Minority factor, tested where minority carriers really matter
minority_case = numerical_ratio(0.0, boltzmann_law(N, 0.5 * N))
C_minority = C_s * np.sqrt(1.5)
assert abs(minority_case - C_minority / (C_minority + C_ox)) < 1e-4
minority_ratio = (1e16 / N)**2

# Nonlinear charge law in depletion and accumulation
for V in (0.3, -0.15):
    gate_charge, surface = solve_poisson(V, ideal)
    u = surface / vt
    magnitude = np.sqrt(2) * eps_s * vt / L * np.sqrt(np.exp(-u) + u - 1)
    assert abs(gate_charge / (np.sign(u) * magnitude) - 1) < 1e-3

# Slope at flat band and the depletion approximation near it
slope = -R * (1 - R)**2 / (3 * vt)
slope_num = (numerical_ratio(1e-3, ideal) - numerical_ratio(-1e-3, ideal)) / 2e-3
assert abs(slope_num / slope - 1) < 5e-3
V_test = 0.05
depletion = 1 / np.sqrt(1 + 2 * C_ox**2 * V_test / (q * N * eps_s))
near_flat = numerical_ratio(V_test, ideal)
assert depletion > near_flat

# Fixed charge and responding interface traps
fixed_density = 1e15
Q_f = q * fixed_density
shift = -Q_f / C_ox
R_shifted = numerical_ratio(shift, ideal, sheet=Q_f)
R_misread = numerical_ratio(0.0, ideal, sheet=Q_f)
assert abs(R_shifted - R) < 1e-4
assert R_misread < R - 0.01
trap_results = []
for trap_density in (1e15, 1e16):
    C_it = q * trap_density
    predicted = (C_s + C_it) / (C_ox + C_s + C_it)
    computed = numerical_ratio(0.0, ideal, c_trap=C_it)
    assert abs(predicted - computed) < 1e-4
    trap_results.append(computed)

# Incomplete ionization of a shallow acceptor, degeneracy factor four
N_v, acceptor_energy = 3.1e25, 0.045
N_1 = N_v / 4 * np.exp(-acceptor_energy / vt)
p_0 = brentq(lambda p: p - N / (1 + p / N_1), 0.0, N)
fraction = p_0 / N


def ionization_law(psi, x):
    p = p_0 * np.exp(-psi / vt)
    ionized = N / (1 + p / N_1)
    change = -(p + ionized * (p / N_1) / (1 + p / N_1)) / vt
    return p - ionized, change


R_follow = numerical_ratio(0.0, ionization_law)
assert abs(R_follow - flat_ratio(N * fraction * (2 - fraction))) < 1e-4
R_frozen = numerical_ratio(0.0, boltzmann_law(p_0))


# Fermi statistics: effective screening density of a parabolic band
def screening_density(density, band_density):
    def integral(eta, power):
        return quad(lambda y: 2 * y**power / (1 + np.exp(y*y - eta)), 0, 9)[0]
    eta = brentq(lambda e: 2 / np.sqrt(np.pi) * integral(e, 2)
                 - density / band_density, -15, 15)
    return band_density * integral(eta, 0) / np.sqrt(np.pi)


R_fermi = flat_ratio(screening_density(N, N_v))
gate_density, N_c = 1e26, 2.9e25
L_gate = debye(screening_density(gate_density, N_c))
R_gate = 1 / (1 + C_ox * (L + L_gate) / eps_s)

# Hard-wall quantum exclusion in a local-density estimate
hole_mass = 0.3
wall_length = hbar / np.sqrt(2 * hole_mass * m0 * kB * T)
z = 0.7
wall_average = quad(lambda k: 4 / np.sqrt(np.pi) * np.sin(k*z)**2
                    * np.exp(-k*k), 0, 10)[0]
assert abs(wall_average - (1 - np.exp(-z*z))) < 1e-8
missing_length = np.sqrt(np.pi) / 2 * wall_length


def quantum_law(psi, x):
    p = N * np.exp(-psi / vt) * (1 - np.exp(-(x / wall_length)**2))
    return p - N, -p / vt


R_quantum = numerical_ratio(0.0, quantum_law)
psi_quantum = solve_poisson(0.0, quantum_law)[1]
other_changes = [abs(value - R) for value in
                 (R_follow, R_frozen, R_fermi, R_gate, trap_results[0])]
assert R - R_quantum > max(other_changes)

# Oxide field and rough direct-tunnelling conductance at zero oxide field
field = Q_f / eps_ox
barrier, tunnel_mass = 3.1, 0.5
exponent = 2 * t_ox * np.sqrt(2 * tunnel_mass * m0 * barrier * q) / hbar
thermal_speed = np.sqrt(8 * kB * T / (np.pi * m0))
tunnel_current = q * gate_density * thermal_speed / 4 * np.exp(-exponent)
frequency = 1e5
leak_ratio = tunnel_current / vt / (2 * np.pi * frequency * R * C_ox)
assert field < 1e8 and leak_ratio < 1e-6

print(f"Temperature: {T:.0f} K; thermal voltage: {vt*1e3:.3f} mV")
print(f"Acceptor density: {N/1e6:.1e} cm^-3")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Relative permittivity, silicon: {eps_s/const.epsilon_0:.1f}")
print(f"Relative permittivity, oxide: {eps_ox/const.epsilon_0:.1f}")
print(f"Debye length L: {L*1e9:.2f} nm")
print(f"Parameter a = C_ox/C_s: {C_ox/C_s:.4f}")
print(f"Oxide capacitance: {C_ox*100:.4f} uF/cm2")
print(f"Silicon flat-band capacitance: {C_s*100:.4f} uF/cm2")
print(f"Total flat-band capacitance: {R*C_ox*100:.4f} uF/cm2")
print(f"C_FB/C_ox, formula: {R:.5f}")
print(f"C_FB/C_ox, nonlinear Poisson: {R_num:.5f}")
print(f"Minority/majority density, rough: {minority_ratio:.1e}")
print(f"Slope of C/C_ox, formula: {slope:.3f} 1/V")
print(f"Slope of C/C_ox, Poisson: {slope_num:.3f} 1/V")
print(f"Test voltage above flat band: {V_test*1e3:.0f} mV")
print(f"C/C_ox there, depletion approximation: {depletion:.4f}")
print(f"C/C_ox there, nonlinear Poisson: {near_flat:.4f}")
print(f"Fixed positive charge density: {fixed_density/1e4:.1e} cm^-2")
print(f"Flat-band voltage shift: {shift*1e3:.2f} mV")
print(f"C/C_ox at shifted flat band: {R_shifted:.4f}")
print(f"C/C_ox at unshifted voltage: {R_misread:.4f}")
print(f"C/C_ox, responding traps 1e11 /(cm2 eV): {trap_results[0]:.4f}")
print(f"C/C_ox, responding traps 1e12 /(cm2 eV): {trap_results[1]:.4f}")
print(f"Acceptor ionization energy: {acceptor_energy*1e3:.0f} meV")
print(f"Valence-band effective density: {N_v/1e6:.1e} cm^-3")
print(f"Ionized acceptor fraction: {fraction:.4f}")
print(f"C/C_ox, acceptors follow signal: {R_follow:.4f}")
print(f"C/C_ox, acceptor charge frozen: {R_frozen:.4f}")
print(f"C/C_ox, Fermi statistics in substrate: {R_fermi:.4f}")
print(f"Polysilicon gate electron density: {gate_density/1e6:.1e} cm^-3")
print(f"Conduction-band effective density: {N_c/1e6:.1e} cm^-3")
print(f"Gate screening length: {L_gate*1e9:.3f} nm")
print(f"C/C_ox, polysilicon gate, Fermi screening only (no wall effect): {R_gate:.4f}")
print(f"Hole mass in wall estimate: {hole_mass:.2f} electron masses")
print(f"Quantum wall length lambda: {wall_length*1e9:.2f} nm")
print(f"Missing-hole layer thickness: {missing_length*1e9:.2f} nm")
print(f"C/C_ox at V=0 with quantum wall: {R_quantum:.4f}")
print(f"Surface potential with quantum wall: {psi_quantum*1e3:.2f} mV")
print(f"C_FB/C_ox at 250 K, full ionization: {flat_ratio(N, temperature=250):.4f}")
print(f"C_FB/C_ox at 400 K, full ionization: {flat_ratio(N, temperature=400):.4f}")
print(f"Oxide field from fixed charge: {field/1e8:.4f} MV/cm")
print(f"Tunnel barrier: {barrier:.1f} eV; mass: {tunnel_mass:.1f} electron masses")
print(f"Tunnelling exponent: {exponent:.1f}")
print(f"Signal frequency for leakage: {frequency/1e3:.0f} kHz")
print(f"Tunnel/capacitive conductance, rough: {leak_ratio:.1e}")
print("tests ok")
```

Printed output:

```
Temperature: 300 K; thermal voltage: 25.852 mV
Acceptor density: 1.0e+17 cm^-3
Oxide thickness: 5.0 nm
Relative permittivity, silicon: 11.7
Relative permittivity, oxide: 3.9
Debye length L: 12.93 nm
Parameter a = C_ox/C_s: 0.8619
Oxide capacitance: 0.6906 uF/cm2
Silicon flat-band capacitance: 0.8013 uF/cm2
Total flat-band capacitance: 0.3709 uF/cm2
C_FB/C_ox, formula: 0.53708
C_FB/C_ox, nonlinear Poisson: 0.53708
Minority/majority density, rough: 1.0e-14
Slope of C/C_ox, formula: -1.484 1/V
Slope of C/C_ox, Poisson: -1.484 1/V
Test voltage above flat band: 50 mV
C/C_ox there, depletion approximation: 0.5081
C/C_ox there, nonlinear Poisson: 0.4632
Fixed positive charge density: 1.0e+11 cm^-2
Flat-band voltage shift: -23.20 mV
C/C_ox at shifted flat band: 0.5371
C/C_ox at unshifted voltage: 0.5025
C/C_ox, responding traps 1e11 /(cm2 eV): 0.5420
C/C_ox, responding traps 1e12 /(cm2 eV): 0.5820
Acceptor ionization energy: 45 meV
Valence-band effective density: 3.1e+19 cm^-3
Ionized acceptor fraction: 0.9356
C/C_ox, acceptors follow signal: 0.5366
C/C_ox, acceptor charge frozen: 0.5288
C/C_ox, Fermi statistics in substrate: 0.5369
Polysilicon gate electron density: 1.0e+20 cm^-3
Conduction-band effective density: 2.9e+19 cm^-3
Gate screening length: 0.595 nm
C/C_ox, polysilicon gate, Fermi screening only (no wall effect): 0.5259
Hole mass in wall estimate: 0.30 electron masses
Quantum wall length lambda: 2.22 nm
Missing-hole layer thickness: 1.96 nm
C/C_ox at V=0 with quantum wall: 0.5092
Surface potential with quantum wall: -2.06 mV
C_FB/C_ox at 250 K, full ionization: 0.5597
C_FB/C_ox at 400 K, full ionization: 0.5012
Oxide field from fixed charge: 0.0464 MV/cm
Tunnel barrier: 3.1 eV; mass: 0.5 electron masses
Tunnelling exponent: 63.8
Signal frequency for leakage: 100 kHz
Tunnel/capacitive conductance, rough: 1.4e-18
tests ok
```
